**Reactions of similarly directed a/2⟨110⟩ threading dislocations**

For each of the twelve signed Burgers vectors **b**₁, one partner **b**₂ annihilates the thread, four fuse with it under Frank's criterion, two are marginal and five are unfavourable. The energy change per length on radial approach, at a fixed direction of separation, from distance d to core radius r₀ is **b**₁·L·**b**₂ ln(d/r₀)/(2π), where L is the elastic energy matrix for the common line direction. The program generates the twelve vectors from primitive lattice vectors and asserts the count for every **b**₁. It compares the isotropic energy law with integrated Peach–Koehler forces, and the anisotropic matrix with isotropic and fourfold-axis closed forms. It also asserts, on random matrices, that the fusing pairs keep their sign when the eigenvalues of L differ by a factor below three. For rough germanium constants and d = 100 nm, Frank's rule gives a fusion gain of 24.5 eV/nm and an annihilation gain of 49.0 eV/nm. The output shows that, for these germanium constants, the marginal pairs of the vertical a/2[101] thread change sign between isotropic and cubic elasticity, while the fusing pairs stay attractive in all 404 line directions sampled.

## Numerical verification

```python
# RESULT UNDER TEST
# Two parallel threading dislocations, both directed from substrate to surface,
# have Burgers vectors b1, b2 among the twelve signed a/2<110> vectors.
# For every b1: 1 partner annihilates, 4 fuse with a strict energy fall,
# 2 are marginal, 5 are unfavourable.
# Energy change per length on radial approach (fixed direction of separation)
# from distance d to core radius r0:
#     dW = b1.L.b2 ln(d/r0) / (2 pi)
# L = G*identity in Frank's scalar rule; L = G(I - nu t t)/(1-nu) if isotropic;
# in a cubic crystal L is an angular integral over the elastic constants.
# Symbols: a cube edge, G shear modulus, nu Poisson ratio, t unit line direction.
# Burgers vectors are stored in units of a/2. Stresses in GPa, lengths in nm.
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad

# ---------- rough typical inputs for a germanium film on silicon ----------
a = 0.566
C11, C12, C44 = 126.0, 48.0, 67.0
thickness, d = 1000.0, 100.0
temperature = 1100.0
residual_strain = 0.001
fault_energy = 0.07                       # J/m^2, the same as GPa nm
G = (C11 - C12 + 3 * C44) / 5             # Voigt average
bulk = (C11 + 2 * C12) / 3
nu = (3 * bulk - 2 * G) / (2 * (3 * bulk + G))
b_length = a / np.sqrt(2)
r0 = b_length
log_factor = np.log(d / r0)
to_eV_per_nm = 1e9 * 1e-18 * 1e-9 / constants.e   # from GPa nm^2

# ---------- the twelve shortest lattice vectors ----------
primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
lattice = [tuple(int(x) for x in np.array(c) @ primitive)
           for c in itertools.product(range(-3, 4), repeat=3)]
norms = [sum(x * x for x in v) for v in lattice]
shortest = min(n for n in norms if n > 0)
burgers = sorted(v for v, n in zip(lattice, norms) if n == shortest)
assert len(burgers) == 12 and shortest == 2


def classify(b1, b2):
    """Classify from the energies of reactants and product."""
    before = sum(x * x for x in b1) + sum(x * x for x in b2)
    product = tuple(x + y for x, y in zip(b1, b2))
    after = sum(x * x for x in product)
    if after == 0:
        return "annihilate"
    if after < before:
        assert product in burgers and 2 * after == before
        return "fuse"
    return "marginal" if after == before else "unfavourable"


class_of_dot = {-2: "annihilate", -1: "fuse", 0: "marginal",
                1: "unfavourable", 2: "unfavourable"}
names = ["annihilate", "fuse", "marginal", "unfavourable"]
lost = 0
for b1 in burgers:
    kinds = [classify(b1, b2) for b2 in burgers]
    assert [kinds.count(k) for k in names] == [1, 4, 2, 5]
    assert kinds == [class_of_dot[int(np.dot(b1, b2))] for b2 in burgers]
    lost += 2 * kinds.count("annihilate") + kinds.count("fuse")
mean_loss = lost / len(burgers) ** 2
assert abs(mean_loss - 0.5) < 1e-12

given = (1, 0, 1)
counts = [[classify(given, b) for b in burgers].count(k) for k in names]
fusing = {b for b in burgers if classify(given, b) == "fuse"}
assert fusing == {(-1, 1, 0), (-1, -1, 0), (0, 1, -1), (0, -1, -1)}


# ---------- isotropic stress field and Peach-Koehler force ----------
def stress(b, t, position, poisson):
    screw = b @ t
    edge_vector = b - screw * t
    edge = np.linalg.norm(edge_vector)
    if edge > 1e-12:
        x_axis = edge_vector / edge
    else:
        x_axis = np.cross(t, np.eye(3)[np.argmin(abs(t))])
        x_axis /= np.linalg.norm(x_axis)
    y_axis = np.cross(t, x_axis)
    x, y = position @ x_axis, position @ y_axis
    r2 = x * x + y * y
    D = G * edge / (2 * np.pi * (1 - poisson))
    S = G * screw / (2 * np.pi)
    sxx = -D * y * (3 * x * x + y * y) / r2**2
    syy = D * y * (x * x - y * y) / r2**2
    sxy = D * x * (x * x - y * y) / r2**2
    sxz, syz = -S * y / r2, S * x / r2
    local = np.array([[sxx, sxy, sxz], [sxy, syy, syz],
                      [sxz, syz, poisson * (sxx + syy)]])
    frame = np.array([x_axis, y_axis, t])
    return frame.T @ local @ frame


def isotropic_matrix(t, poisson):
    return G * (np.eye(3) - poisson * np.outer(t, t)) / (1 - poisson)


def energy_change(b1, b2, L):
    return (a / 2) ** 2 * (np.array(b1) @ L @ np.array(b2)) \
        * log_factor / (2 * np.pi)


vertical = np.array([0.0, 0.0, 1.0])
oblique = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
for t in (vertical, oblique):
    radial = np.cross(t, [0.3, -0.8, 0.2])
    radial /= np.linalg.norm(radial)
    for poisson in (0.0, nu):
        for partner in burgers:
            v1, v2 = a / 2 * np.array(given), a / 2 * np.array(partner)

            def force_times_r(u):
                r = np.exp(u)
                sigma = stress(v1, t, r * radial, poisson)
                return r * (np.cross(sigma @ v2, t) @ radial)

            work = quad(force_times_r, np.log(r0), np.log(d))[0]
            formula = energy_change(given, partner,
                                    isotropic_matrix(t, poisson))
            assert abs(work - formula) < 1e-8
# Reversing both line sense and Burgers vector describes the same defect.
point = np.array([2.0, -1.0, 0.7])
v = a / 2 * np.array(given)
assert np.allclose(stress(v, oblique, point, nu),
                   stress(-v, -oblique, point, nu), atol=1e-12)


# ---------- anisotropic energy matrix ----------
def cubic_tensor(c11, c12, c44):
    I = np.eye(3)
    C = c12 * np.einsum("ij,kl->ijkl", I, I)
    C += c44 * (np.einsum("ik,jl->ijkl", I, I)
                + np.einsum("il,jk->ijkl", I, I))
    for i in range(3):
        C[i, i, i, i] += c11 - c12 - 2 * c44
    return C


def energy_matrix(C, t, points=96):
    e1 = np.cross(t, np.eye(3)[np.argmin(abs(t))])
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(t, e1)
    angle = np.arange(points)[:, None] * np.pi / points
    m = np.cos(angle) * e1 + np.sin(angle) * e2
    n = -np.sin(angle) * e1 + np.cos(angle) * e2

    def contract(p, q):
        left = np.einsum("pi,ijkl->pjkl", p, C)
        return np.einsum("pjkl,pl->pjk", left, q)

    integrand = contract(m, m) - contract(m, n) @ np.linalg.inv(
        contract(n, n)) @ contract(n, m)
    return integrand.mean(axis=0)


lame = 2 * G * nu / (1 - 2 * nu)
C_iso = cubic_tensor(lame + 2 * G, lame, G)
for t in (vertical, oblique):
    assert np.allclose(energy_matrix(C_iso, t), isotropic_matrix(t, nu),
                       atol=1e-8)
C_cubic = cubic_tensor(C11, C12, C44)
L_iso = isotropic_matrix(vertical, nu)
L_cubic = energy_matrix(C_cubic, vertical)
edge_closed = (C11 + C12) * np.sqrt(
    C44 * (C11 - C12) / (C11 * (C11 + C12 + 2 * C44)))
assert np.allclose(L_cubic, np.diag([edge_closed, edge_closed, C44]),
                   atol=1e-6)

# ---------- signs for b1.b2 = +-1 (a^2/4) are fixed if eigenvalue ratio of L is below three ----------
rng = np.random.default_rng(4)
B = np.array(burgers, dtype=float)
dots = np.rint(B @ B.T).astype(int)
for _ in range(1000):
    Q = np.linalg.qr(rng.normal(size=(3, 3)))[0]
    trial = Q @ np.diag(rng.uniform(1.0, 2.99, 3)) @ Q.T
    coupling = B @ trial @ B.T
    assert coupling[dots == -1].max() < 0 < coupling[dots == 1].min()
b1, b2 = np.array(given), np.array([-1, 1, 0])
s = (b1 + b2) / np.linalg.norm(b1 + b2)
for ratio in (2.9, 3.1):
    trial = np.eye(3) + (ratio - 1) * np.outer(s, s)
    assert (b1 @ trial @ b2 > 0) == (ratio > 3)

# ---------- scan of common line directions in the cubic crystal ----------
number = 400
k = np.arange(number)
height = (k + 0.5) / number
azimuth = k * np.pi * (3 - np.sqrt(5))
radius = np.sqrt(1 - height**2)
directions = list(np.column_stack(
    (radius * np.cos(azimuth), radius * np.sin(azimuth), height)))
for special in ((0, 0, 1), (1, 0, 1), (1, 1, 1), (1, 1, 2)):
    directions.append(np.array(special) / np.linalg.norm(special))
ratios, couplings = [], []
for t in directions:
    L = energy_matrix(C_cubic, t)
    values = np.linalg.eigvalsh((L + L.T) / 2)
    ratios.append(values[-1] / values[0])
    couplings.append(B @ L @ B.T)
couplings = np.array(couplings)
scan = {p: (couplings[:, dots == p].min(), couplings[:, dots == p].max())
        for p in (-1, 0, 1)}
assert max(ratios) < 3
assert scan[-1][1] < 0 < scan[1][0]
assert scan[0][0] < 0 < scan[0][1]

marginal_partner = (-1, 0, 1)
marginal_iso = energy_change(given, marginal_partner, L_iso) * to_eV_per_nm
marginal_cubic = energy_change(given, marginal_partner, L_cubic) * to_eV_per_nm
assert marginal_iso < 0 < marginal_cubic

# ---------- sizes of neglected effects ----------
fusion_change = energy_change(given, (-1, 1, 0), G * np.eye(3)) * to_eV_per_nm
thermal = constants.k * temperature / constants.e
biaxial_modulus = C11 + C12 - 2 * C12**2 / C11
film_stress = biaxial_modulus * residual_strain
normal = np.array([-1, 1, 1]) / np.sqrt(3)
slip = np.array(given) / np.sqrt(2)
assert abs(normal @ slip) < 1e-12
schmid = abs(normal @ np.diag([1, 1, 0]) @ slip)
resolved = film_stress * schmid
attraction = G * (a / 2) ** 2 / (2 * np.pi * d * b_length)
crossover = d * attraction / resolved
partial1 = a / 6 * np.array([2, 1, 1])
partial2 = a / 6 * np.array([1, -1, 2])
assert np.allclose(partial1 + partial2, a / 2 * np.array(given))
assert max(abs(normal @ partial1), abs(normal @ partial2)) < 1e-12
splitting = G * (partial1 @ partial2) / (2 * np.pi * fault_energy)
core_scale = G * b_length**2 / (4 * np.pi) * to_eV_per_nm

# ---------- output ----------
print("INPUTS (rough typical values, germanium film)")
print(f"cube edge a = {a:.3f} nm")
print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"film thickness = {thickness:.0f} nm")
print(f"starting separation d = {d:.0f} nm")
print(f"annealing temperature = {temperature:.0f} K")
print(f"residual strain = {100 * residual_strain:.1f} %")
print(f"stacking-fault energy = {fault_energy:.2f} J/m^2")
print("DERIVED")
print(f"Voigt shear modulus G = {G:.1f} GPa")
print(f"Voigt Poisson ratio = {nu:.3f}")
print(f"Burgers length = core radius r0 = {b_length:.3f} nm")
print(f"ln(d/r0) = {log_factor:.3f}")
print(f"number of Burgers vectors = {len(burgers)}")
print("COUNTS for b1 = [1 0 1]")
for name, count in zip(names, counts):
    print(f"{name}: {count}")
print(f"mean threads lost per random meeting = {mean_loss:.3f}")
print("ENERGY CHANGE, eV/nm, vertical threads")
print("partner | b1.b2 (a^2/4) | Frank | isotropic | cubic")
for p in sorted(burgers, key=lambda q: (np.dot(given, q), q)):
    e = [energy_change(given, p, L) * to_eV_per_nm + 0.0
         for L in (G * np.eye(3), L_iso, L_cubic)]
    print(f"[{p[0]:2d} {p[1]:2d} {p[2]:2d}] | {np.dot(given, p):2d} | "
          f"{e[0]:6.1f} | {e[1]:6.1f} | {e[2]:6.1f}")
print("ENERGY COEFFICIENTS of vertical threads, GPa")
print(f"isotropic edge, screw = {L_iso[0, 0]:.1f}, {L_iso[2, 2]:.1f}")
print(f"cubic edge, screw = {L_cubic[0, 0]:.1f}, {L_cubic[2, 2]:.1f}")
print(f"SCAN of {len(directions)} line directions, cubic crystal")
print(f"largest eigenvalue ratio of L = {max(ratios):.2f}")
for p, label in ((-1, "fusing"), (0, "marginal"), (1, "dot +1")):
    print(f"{label} b1.L.b2 range = {scan[p][0]:.1f} to {scan[p][1]:.1f} "
          "GPa (a/2)^2")
print("NEGLECTED EFFECTS")
print(f"halving r0 changes energies by {100 * np.log(2) / log_factor:.1f} %")
print(f"core energy scale G b^2/(4 pi) = {core_scale:.1f} eV/nm")
print(f"thermal energy kT = {thermal:.4f} eV")
print(f"Frank fusion gain, whole film = "
      f"{-fusion_change * thickness / 1000:.1f} keV")
print(f"residual film stress = {1000 * film_stress:.0f} MPa")
print(f"Schmid factor = {schmid:.3f}")
print(f"resolved residual stress = {1000 * resolved:.0f} MPa")
print(f"Frank attraction at d, as stress = {1000 * attraction:.1f} MPa")
print(f"separation where the two are equal = {crossover:.0f} nm")
print(f"splitting into partials, estimate = {splitting:.1f} nm")
print(f"separation / film thickness = {d / thickness:.2f}")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough typical values, germanium film)
cube edge a = 0.566 nm
C11, C12, C44 = 126, 48, 67 GPa
film thickness = 1000 nm
starting separation d = 100 nm
annealing temperature = 1100 K
residual strain = 0.1 %
stacking-fault energy = 0.07 J/m^2
DERIVED
Voigt shear modulus G = 55.8 GPa
Voigt Poisson ratio = 0.199
Burgers length = core radius r0 = 0.400 nm
ln(d/r0) = 5.521
number of Burgers vectors = 12
COUNTS for b1 = [1 0 1]
annihilate: 1
fuse: 4
marginal: 2
unfavourable: 5
mean threads lost per random meeting = 0.500
ENERGY CHANGE, eV/nm, vertical threads
partner | b1.b2 (a^2/4) | Frank | isotropic | cubic
[-1  0 -1] | -2 |  -49.0 |  -55.1 |  -57.5
[-1 -1  0] | -1 |  -24.5 |  -30.6 |  -28.0
[-1  1  0] | -1 |  -24.5 |  -30.6 |  -28.0
[ 0 -1 -1] | -1 |  -24.5 |  -24.5 |  -29.4
[ 0  1 -1] | -1 |  -24.5 |  -24.5 |  -29.4
[-1  0  1] |  0 |    0.0 |   -6.1 |    1.4
[ 1  0 -1] |  0 |    0.0 |    6.1 |   -1.4
[ 0 -1  1] |  1 |   24.5 |   24.5 |   29.4
[ 0  1  1] |  1 |   24.5 |   24.5 |   29.4
[ 1 -1  0] |  1 |   24.5 |   30.6 |   28.0
[ 1  1  0] |  1 |   24.5 |   30.6 |   28.0
[ 1  0  1] |  2 |   49.0 |   55.1 |   57.5
ENERGY COEFFICIENTS of vertical threads, GPa
isotropic edge, screw = 69.6, 55.8
cubic edge, screw = 63.9, 67.0
SCAN of 404 line directions, cubic crystal
largest eigenvalue ratio of L = 1.53
fusing b1.L.b2 range = -76.7 to -38.0 GPa (a/2)^2
marginal b1.L.b2 range = -3.9 to 3.9 GPa (a/2)^2
dot +1 b1.L.b2 range = 38.0 to 76.7 GPa (a/2)^2
NEGLECTED EFFECTS
halving r0 changes energies by 12.6 %
core energy scale G b^2/(4 pi) = 4.4 eV/nm
thermal energy kT = 0.0948 eV
Frank fusion gain, whole film = 24.5 keV
residual film stress = 137 MPa
Schmid factor = 0.408
resolved residual stress = 56 MPa
Frank attraction at d, as stress = 17.8 MPa
separation where the two are equal = 32 nm
splitting into partials, estimate = 3.4 nm
separation / film thickness = 0.10
finished without a failed check
```
